# Why hydrogen in a CF4 plasma favours oxide etching over silicon

**Q.** I etch SiO2 over silicon in a CF4 plasma, and the silicon goes faster than the oxide. When I add some H2, the silicon rate drops sharply and the oxide rate drops little. What does the hydrogen do first?

**A.** It removes fluorine atoms from the gas. Take a well-mixed plasma in which electrons split CF4 into CF3 + F at a rate $G$ per volume, and feed H2 at a rate $Q_{\mathrm H}$ per volume. I keep two reactions:

$$\mathrm{F+H_2\to HF+H}\quad(\text{rate }s),\qquad \mathrm{H+CF_3\to CF_2+HF}\quad(\text{rate }t).$$

The first scavenges a free fluorine atom. The second strips fluorine from a radical and leaves one that is poorer in fluorine.

I assume that the electron conditions, and hence $G$, stay fixed as hydrogen is added, and that HF reacts no further. I leave out recombination of CF3 with F, splitting of H2 by electrons, direct production of CF2 from CF4 by electrons, carbon carried to the surface by the ions themselves, and the further step in which H takes fluorine from CF2 and leaves CF. Each species $j$ has density $n_j$ and is lost to walls and pump at a fixed frequency $\nu_j$. I use SI units, which are natural for reactor rates.

**Q.** How much fluorine disappears for a given feed?

**A.** In the steady state, production equals loss for each species:

$$G=\nu_{\mathrm F}n_{\mathrm F}+s,\qquad Q_{\mathrm H}=\nu_{\mathrm{H_2}}n_{\mathrm{H_2}}+s,$$
$$s=\nu_{\mathrm H}n_{\mathrm H}+t,\qquad G=\nu_3n_3+t,\qquad t=\nu_2n_2,$$

where the labels 3 and 2 mean CF3 and CF2. The reaction rates are $s=k_1n_{\mathrm F}n_{\mathrm{H_2}}$ and $t=k_2n_{\mathrm H}n_3$. Solving the balances for the densities and inserting them gives two equations of the same form:

$$s=a(G-s)(Q_{\mathrm H}-s),\qquad a=\frac{k_1}{\nu_{\mathrm F}\nu_{\mathrm{H_2}}},$$
$$t=b(G-t)(s-t),\qquad b=\frac{k_2}{\nu_{\mathrm H}\nu_3}.$$

Expanding the first gives $as^2-Bs+aGQ_{\mathrm H}=0$ with $B=1+a(G+Q_{\mathrm H})$. To choose the root, consider $f(s)=a(G-s)(Q_{\mathrm H}-s)-s$. It is positive at $s=0$ and negative both at the smaller and at the larger of $G$ and $Q_{\mathrm H}$. One root therefore lies below both rates and the other above both. Densities cannot be negative, so the smaller root is the physical one:

$$s=\frac{2aGQ_{\mathrm H}}{B+\sqrt{B^2-4a^2GQ_{\mathrm H}}}.$$

Replacing $a$ by $b$ and $Q_{\mathrm H}$ by $s$ gives $t$.

Between zero and the physical root's upper limit, $f$ falls with $s$. At fixed $s<G$ it rises with $Q_{\mathrm H}$. More hydrogen therefore moves the root up, and $n_{\mathrm F}=(G-s)/\nu_{\mathrm F}$ falls. By the same argument $t$ rises with $s$, so CF2 replaces CF3. For $a(G+Q_{\mathrm H})\ll1$, $s\approx aGQ_{\mathrm H}$ and most H2 is pumped away unused. For large $a$, $s$ approaches the smaller of $G$ and $Q_{\mathrm H}$.

**Q.** Is this what people mean by a lower fluorine-to-carbon ratio?

**A.** Yes, if we count the radicals leaving the gas. Their carbon flow is $(G-t)+t=G$. Their fluorine flow is

$$(G-s)+3(G-t)+2t=4G-s-t,$$

so that

$$\frac{\mathrm F}{\mathrm C}=4-\frac{s+t}{G}.$$

The missing fluorine leaves as HF, made at the rate $s+t$. Since $t<s<Q_{\mathrm H}$, one H2 molecule removes at most two fluorine atoms.

**Q.** But both materials need fluorine. Why should silicon suffer more?

**A.** Consider surfaces without film first. Fluorine arrives with the flux $\Gamma_{\mathrm F}=n_{\mathrm F}v_{\mathrm F}/4$, where $v_{\mathrm F}$ is its mean thermal speed. Let a fraction $\varepsilon$ of the arriving atoms react with silicon. Each SiF4 carries four of them, so silicon leaves with the flux

$$K_{\mathrm{Si}}=\frac{\varepsilon\Gamma_{\mathrm F}}{4}.$$

Oxide needs ions as well. Let the ion flux be $J$, let $Y$ be the number of SiO2 units removed per ion from a fully fluorinated surface, and let $\theta$ be the fluorinated fraction. Fluorine sticks with probability $\zeta$ on the rest. Supply and consumption balance when

$$\zeta\Gamma_{\mathrm F}(1-\theta)=4YJ\theta .$$

Solving for $\theta$ and multiplying by $YJ$ gives

$$K_{\mathrm{ox}}=YJ\theta=\frac{YJ\,\Gamma_{\mathrm F}}{\Gamma_{\mathrm F}+4YJ/\zeta},\qquad
\frac{K_{\mathrm{ox}}}{K_{\mathrm{Si}}}=\frac{4YJ}{\varepsilon(\Gamma_{\mathrm F}+4YJ/\zeta)} .$$

The ratio rises as $\Gamma_{\mathrm F}$ falls. With plentiful fluorine the oxide is limited by ions and hardly notices the loss, while silicon slows in proportion. That proportionality is a choice of the model: under ion bombardment silicon etching is also ion-assisted and can saturate as the oxide rate does, and this gain is then smaller. This gain is bounded: as $\Gamma_{\mathrm F}\to0$ the ratio tends to $\zeta/\varepsilon$, because the oxide is then starved too.

**Q.** Where does the carbon film enter? It should land on both materials.

**A.** It does, but the two substrates treat it differently. Compare the atom balances for CF2 reacting with each:

$$\mathrm{SiO_2+2CF_2\to SiF_4+2CO},\qquad \mathrm{Si+2CF_2\to SiF_4+2C}.$$

On oxide, the film supplies the fluorine that removes silicon, and the substrate supplies the oxygen that removes carbon. On silicon, carbon stays behind. It cannot leave as CF4 on the film's own fluorine: for one Si and $y$ CF2, carbon balance gives $y$ CF4, and fluorine balance then requires $2y=4+4y$, or $y=-2$. Extra fluorine from the gas, or ion bombardment, must clear the silicon. Hydrogen has just reduced that extra fluorine.

These equations are net balances. They show which products are possible, and the speed of removal must be supplied separately.

**Q.** Can you turn that into a film thickness?

**A.** Divide the surface into columns, each holding $n=0,1,2,\dots$ carbon layers. Carbon arrives with flux $D$ on all columns. Ions and fluorine take the top carbon from covered columns with flux

$$L=Y_{\mathrm c}J+\beta\Gamma_{\mathrm F},$$

referred to a fully covered surface. Here $Y_{\mathrm c}$ and $\beta$ are the carbon atoms removed per ion and per arriving fluorine atom.

Let $p_n$ be the fraction of columns with $n$ layers. In the steady state the net flow from $n=0$ to $n=1$ vanishes, and therefore so does the flow across each later step. On silicon this means

$$Dp_n=Lp_{n+1}\quad\Rightarrow\quad p_n=p_0r^n,\qquad r=\frac DL .$$

The sum of all $p_n$ is $p_0/(1-r)$ and must equal one, so the bare fraction is $p_0=1-r$. The mean number of layers is

$$(1-r)\sum_{n\ge0}nr^n=(1-r)\frac{r}{(1-r)^2}=\frac r{1-r}.$$

A steady film on silicon requires $r<1$.

On oxide, substrate oxygen removes additional carbon with flux $O$ from covered columns. Suppose for now that ion mixing brings oxygen through the whole film, which is reasonable while the film is thin. Then $L$ becomes $L+O$, the bare fraction is $1-q$ with $q=D/(L+O)$, and the mean thickness is $q/(1-q)$ layers.

**Q.** So what is the selectivity?

**A.** I take covered silicon as unetched. This is the extreme case: real silicon still etches, more slowly, through a steady film several layers thick. Its etch flux is then $K_{\mathrm{Si}}(1-r)$. Bare oxide contributes $K_{\mathrm{ox}}(1-q)$. Covered oxide also etches: oxygen removes carbon at the rate $Oq$, each CO takes one oxygen atom, and SiO2 contains two. This gives $Oq/2$ units of SiO2, provided that the film, or fluorine passing through it, supplies the four fluorine atoms per silicon atom.

An etched depth per time is an etch flux divided by the number density $N$ of formula units. The ratio of depths is therefore

$$S=\frac{N_{\mathrm{Si}}}{N_{\mathrm{ox}}}\,
\frac{K_{\mathrm{ox}}(1-q)+Oq/2}{K_{\mathrm{Si}}(1-r)} .$$

To separate the film from the bare surfaces, set $\eta=O/(2K_{\mathrm{ox}})$:

$$S=\frac{N_{\mathrm{Si}}}{N_{\mathrm{ox}}}\frac{K_{\mathrm{ox}}}{K_{\mathrm{Si}}}\,\Phi,\qquad
\Phi=\frac{1-(1-\eta)q}{1-r}.$$

If $O=0$, then $q=r$ and $\eta=0$, so $\Phi=1$. In this model a film that covers both materials equally slows both by the same factor and adds no selectivity to that of the bare surfaces. The oxygen in the oxide makes the difference.

**Q.** Hydrogen changes $D$, $L$ and the bare rates together. Must the selectivity rise?

**A.** Within the model it must, as long as $D<L$ and deposition does not fall. Write

$$\frac{N_{\mathrm{ox}}}{N_{\mathrm{Si}}}S=\frac{K_{\mathrm{ox}}}{K_{\mathrm{Si}}}u+\frac{O}{2K_{\mathrm{Si}}}w,$$
$$u=\frac{1-q}{1-r}=\frac{(L+O-D)L}{(L+O)(L-D)},\qquad
w=\frac q{1-r}=\frac{DL}{(L+O)(L-D)} .$$

First raise $D$ with the rest fixed:

$$\frac{\partial\ln u}{\partial D}=\frac1{L-D}-\frac1{L+O-D}=\frac{O}{(L-D)(L+O-D)}\ge0,$$
$$\frac{\partial\ln w}{\partial D}=\frac1D+\frac1{L-D}>0 .$$

Now vary $L$. Combining the four logarithmic terms of $u$ in pairs gives

$$\frac{\partial\ln u}{\partial L}=\frac{D}{(L+O)(L+O-D)}-\frac{D}{L(L-D)}\le0,$$

because the first denominator is at least as large as the second. For $w$,

$$\frac{\partial\ln w}{\partial L}=\frac1L-\frac1{L+O}-\frac1{L-D}<0,$$

because $1/(L-D)>1/L$. Less fluorine lowers $L$, so $u$ and $w$ rise. It also raises $K_{\mathrm{ox}}/K_{\mathrm{Si}}$ and $O/K_{\mathrm{Si}}$. Every change acts in the same direction.

The condition on $D$ concerns the radicals. With deposition probabilities $c_3$ and $c_2$,

$$D=\frac14\left[c_3v_3\frac{G-t}{\nu_3}+c_2v_2\frac t{\nu_2}\right],\qquad
\frac{dD}{dt}=\frac14\left[\frac{c_2v_2}{\nu_2}-\frac{c_3v_3}{\nu_3}\right].$$

Deposition grows if CF2 delivers more film carbon than the CF3 it replaces. If it does not, $D$ and $L$ both fall and this argument no longer fixes the sign of the change in $S$.

**Q.** Put numbers in. How large is each effect?

**A.** Here is a model reactor with round parameters, which do not describe a particular machine. In particular, $\varepsilon=0.04$ is roughly ten to twenty times the probability measured for spontaneous etching by F atoms at 300 to 400 K (about 0.002 to 0.005). It stands in for ion-assisted etching, so that silicon starts out faster than oxide.

- Gas: $G=2.0\times10^{21}\ \mathrm{m^{-3}\,s^{-1}}$; $k_1=2\times10^{-17}$ and $k_2=5\times10^{-17}\ \mathrm{m^3\,s^{-1}}$; loss frequencies $50\ \mathrm{s^{-1}}$ for F, CF3 and CF2, $10\ \mathrm{s^{-1}}$ for H2 and $200\ \mathrm{s^{-1}}$ for H.
- Speeds at 400 K: 668, 350 and 412 m/s for F, CF3 and CF2.
- Bare surfaces: $J=1.5\times10^{19}\ \mathrm{m^{-2}\,s^{-1}}$, $\varepsilon=0.04$, $\zeta=0.1$, $Y=1$.
- Film: $c_3=0.001$, $c_2=0.01$, $Y_{\mathrm c}=0.5$, $\beta=0.003$, $O=1.2J=1.8\times10^{19}\ \mathrm{m^{-2}\,s^{-1}}$.
- Solids: $N_{\mathrm{Si}}=5.0\times10^{28}$ and $N_{\mathrm{ox}}=2.2\times10^{28}\ \mathrm{m^{-3}}$.

Take $Q_{\mathrm H}=0.4G$. Then $aG=80$ and $B=1+80(1.4)=113$, so

$$\frac sG=\frac{2(80)(0.4)}{113+\sqrt{113^2-4(80)^2(0.4)}}=0.392 .$$

The same formula with $bG=10$ gives $t/G=0.340$. Hence F/C falls from 4 to $4-0.732=3.27$. The fluorine density falls from $4.00\times10^{19}$ to $2.43\times10^{19}\ \mathrm{m^{-3}}$, while CF2 rises from zero to $1.36\times10^{19}\ \mathrm{m^{-3}}$.

The fluorine flux is now $2.43\times10^{19}\times668/4=4.06\times10^{21}\ \mathrm{m^{-2}\,s^{-1}}$. In units of $10^{19}\ \mathrm{m^{-2}\,s^{-1}}$, the carbon fluxes are

$$L=0.75+1.22=1.97,\qquad D=0.23+1.40=1.63,$$

where the two parts of $D$ come from CF3 and CF2. Thus $r=1.63/1.97=0.83$ and $q=1.63/3.77=0.43$. The mean film is 4.9 layers thick on silicon and 0.76 on oxide.

In the same units the bare etch fluxes are $K_{\mathrm{Si}}=4.06$ and $K_{\mathrm{ox}}=1.31$. The film changes them to

$$4.06(0.171)=0.69,\qquad 1.31(0.567)+\tfrac12(1.80)(0.433)=1.13 .$$

Dividing by the solid densities gives 8.3 nm/min for silicon and 30.8 nm/min for oxide, so $S=3.7$. The same calculation at other feeds gives:

| $Q_{\mathrm H}/G$ | $r$ | $q$ | Si, nm/min | SiO2, nm/min | $S$ |
|---|---|---|---|---|---|
| 0 | 0.13 | 0.08 | 69.9 | 36.5 | 0.52 |
| 0.1 | 0.27 | 0.16 | 52.9 | 35.2 | 0.67 |
| 0.2 | 0.43 | 0.24 | 36.7 | 33.8 | 0.92 |
| 0.3 | 0.61 | 0.34 | 21.8 | 32.4 | 1.48 |
| 0.4 | 0.83 | 0.43 | 8.3 | 30.8 | 3.7 |

Selectivity improves because silicon slows by a factor of about eight while oxide loses about 16% of its hydrogen-free rate. Hydrogen does not speed up oxide etching here.

**Q.** How much of that is scavenging and how much is film?

**A.** Between $Q_{\mathrm H}/G=0$ and 0.4, the bare-surface selectivity rises from 0.47 to 0.73, a factor of 1.56. The film factor $\Phi$ rises from 1.12 to 5.07, a factor of 4.54. Their product is the total gain of 7.1. Both factors depend on the treatment of silicon. If its etching is ion-assisted and saturates like that of oxide, at the same hydrogen-free rate, the bare factor falls to between 1.0 and 1.2 for fluorine sticking probabilities of 0.5 and 0.1. If instead etching continues under $n$ layers at a rate reduced by $e^{-n/3}$, the total gain falls to between 3 and 4.

This division does not assign the second factor to deposition alone, since scavenging also weakens film removal. To see the links, change one at a time at $Q_{\mathrm H}/G=0.4$:

- Without the reaction that makes CF2, $D$ stays at $0.35\times10^{19}\ \mathrm{m^{-2}\,s^{-1}}$ and $S=0.86$.
- With $L$ held at its hydrogen-free value, $2.75\times10^{19}\ \mathrm{m^{-2}\,s^{-1}}$, $S=1.6$.
- Without carbon removal by substrate oxygen, $S=0.73$, the bare-surface value.

The full value is 3.7. The separate effects on $S$ do not add. Raising $D$ and lowering $L$ both narrow the gap $L-D$, and $S$ contains the reciprocal of that gap. Each change therefore has more effect once the other has narrowed it.

**Q.** Then I should keep adding hydrogen until $D=L$?

**A.** You would approach an etch stop. Solving $D=L$ numerically by bracketed root finding gives $Q_{\mathrm H}/G=0.47$ for these parameters. Silicon's steady etch rate vanishes there, and the formula for $S$ diverges. The divergence comes from a vanishing denominator and does not mean fast oxide etching.

It also depends on oxygen reaching through any film thickness. With that assumption, oxide would have a steady film up to $D=L+O$, leaving a window $L\le D<L+O$ in which oxide etches under a film of steady thickness while silicon has stopped. Real mixing has a finite depth.

**Q.** What changes if oxygen reaches only the first few layers?

**A.** Suppose it acts on columns of at most $m$ layers. The vanishing-flow rule now gives $p_n=p_0q^n$ up to $n=m$, and each further layer brings a factor $r$ instead of $q$. Summing both parts,

$$\frac1{p_0}=\sum_{n=0}^{m-1}q^n+q^m\sum_{k=0}^{\infty}r^k
=\frac{1-q^m}{1-q}+\frac{q^m}{1-r}.$$

The covered fraction within reach is $p_0(q+\dots+q^m)$, so the oxide etch flux becomes

$$R_{\mathrm{ox}}=p_0\left[K_{\mathrm{ox}}+\frac O2\,\frac{q(1-q^m)}{1-q}\right].$$

For $m=6$ at $Q_{\mathrm H}/G=0.4$, this lowers $S$ from 3.71 to 3.64, about 2% of the first value. The simple formula is adequate for that reach. A shorter one matters more: $m=2$ gives $S=2.4$.

Near $r=1$ the simple formula fails for any finite reach. The last term in $1/p_0$ then dominates, so $p_0\approx(1-r)/q^m$. The factor $1-r$ cancels against the one in the silicon rate, and

$$S\to\frac{N_{\mathrm{Si}}}{N_{\mathrm{ox}}}\,
\frac{K_{\mathrm{ox}}+\dfrac O2\dfrac{q(1-q^m)}{1-q}}{K_{\mathrm{Si}}\,q^m}.$$

The selectivity stays finite while both steady rates go to zero. For $D\ge L$, neither material has a steady etching state with finite $m$. Oxide may stay open for some time before thick columns cover it, but this steady theory does not give that time.

**Q.** What could spoil the explanation in my reactor?

**A.** I assumed that hydrogen leaves $G$ and $J$ alone, which a real plasma need not do. Replacing CF4 by H2 dilutes the fluorine and carbon source, and hydrogen can alter the electron energies. Hydrogen may also react within the film and change its removal. In the gas it can turn CF2 into CF, which changes the deposition and can shift the etch stop noticeably, in either direction depending on how well CF sticks. Those effects would have to be included before using the threshold 0.47 for a real process.

The film balance also suggests a control experiment. Suppose a small addition of oxygen gas removes film carbon equally on both materials and changes nothing else. It then raises $L$, and the derivatives above say that $S$ must fall. In practice you would have to measure the fluorine density as well, since added oxygen can change it. A fall in selectivity at unchanged fluorine density and ion flux would support the film part of the explanation.
